Problem. A dot of underfill at the corner of a square die of side a = 5 mm is drawn by capillarity into the gap between die and substrate. Derive the law of radial spread, make it dimensionless, find the small and large regimes of each parameter with their leading corrections and crossovers, and evaluate them for the die.

Premises and conventions

The gap is horizontal, free of bumps and of uniform height h. The liquid is incompressible and Newtonian, with viscosity μ, surface tension γ and the same constant contact angle θ on both walls, 0 ≤ θ < π/2. Pressures are gauge pressures, the displaced air stays at zero, and gravity is left out. The reservoir holds p = 0 at the radius r₀, and the front R(t) starts from r₀ at t = 0. The advance is L = R − r₀. Lubrication theory is used with no slip at the walls, which presumes h ≪ r₀ and h ≪ L. Parts 1 to 6 omit inertia and the in-plane curvature of the front. Parts 7 to 10 change one premise at a time.

The dot is idealised as a quarter circle centred on the corner. Its two straight sides are taken as symmetry planes, so the flow is that of a full circle. The front reaches the adjacent corners at R = a. For R > a the model continues the gap beyond the outline of the die, and the quarter circle reaches the far corner at R = a√2.

The assumed parameters are r₀ = 0.5 mm, h = 50 μm, μ = 0.5 Pa s, γ = 0.03 N/m and θ = 30°. All numerical results belong to this model.

1. Derive the law of spread.

With z measured from one wall, the balance μ ∂²u/∂z² = ∂p/∂r gives a parabolic velocity profile of mean value

ū = −(h²/12μ) ∂p/∂r.

Conservation of volume requires rū = R dR/dt. Integration from the reservoir then gives

p(r) = −(12μ/h²) R (dR/dt) ln(r/r₀).

By the Young–Laplace law the pressure behind the meniscus is p(R) = −P, with the suction P = 2γ cos θ/h. Hence

R ln(R/r₀) dR/dt = D/2, where D = h²P/(6μ) = hγ cos θ/(3μ).   (1)

Integrating from R = r₀ yields

R² ln(R/r₀) − (R² − r₀²)/2 = Dt = hγ cos θ t/(3μ).   (2)

For a straight front the pressure gradient has the uniform magnitude P/L, so L dL/dt = D/2 and L² = Dt with the same D.

2. Carry out the dimensional analysis.

The six quantities t, R, r₀, h, μ and γ contain three independent dimensions. Buckingham's theorem leaves three groups besides the angle:

γt/(μr₀) = Φ(R/r₀, h/r₀, θ).

Equation (2) fixes the dependence on the last two arguments. With x = R/r₀ and τ = Dt/r₀² it becomes

τ = F(x) = x² ln x − (x² − 1)/2,   (3)

so that Φ = 3r₀F(x)/(h cos θ). Every choice of parameters falls on this one curve. Since F′(x) = 2x ln x is positive for x > 1, each time corresponds to one radius.

At fixed x the time is proportional to μr₀²/(hγ cos θ). Multiplying R and r₀ by λ multiplies t by λ², multiplying h by λ divides t by λ, and multiplying all three lengths by λ multiplies t by λ.

3. Find the regime of small advance.

Put s = x − 1 = L/r₀. At x = 1 both F and F′ vanish, and the next three derivatives are 2, 2 and −2. The Taylor series is

τ = s² + s³/3 − s⁴/12 + …

The leading term is the straight-front law, and the first correction gives

t ≈ (L²/D)[1 + L/(3r₀)].   (4)

To invert the series, insert s = σ + Aσ² + Bσ³ with σ = √τ. The third order requires A + 1/6 = 0, and the fourth requires B = (1/12 − A − A²)/2. Thus A = −1/6 and B = 1/9:

L = √(Dt) − Dt/(6r₀) + (Dt)^(3/2)/(9r₀²) + …

The radial front lags behind the straight one, initially by Dt/(6r₀). This regime requires h ≪ L ≪ r₀.

4. Find the regime of large advance.

Equation (3) can be rearranged as F = x²(ln x − 1/2) + 1/2. For x ≫ 1, therefore,

t ≈ (R²/D)[ln(R/r₀) − 1/2],   (5)

and the correction is the constant time r₀²/(2D).

For the inverse put w = 2 ln x − 1. Then 2τ − 1 = x²w = e·w·exp(w), which is solved by the Lambert function W. The condition x ≥ 1 means w ≥ −1 and selects the principal branch:

R = r₀ exp[(1 + w)/2], with w = W((2τ − 1)/e).   (6)

For large τ the equation for w reads w + ln w ≈ Λ, where Λ = ln(2τ/e). One iteration gives w ≈ Λ − ln Λ, and x² = (2τ − 1)/w becomes

R² ≈ 2Dt/(Λ − ln Λ).

The wetted area thus grows more slowly than t, by a logarithmic factor.

5. Locate the crossover and examine the reservoir radius.

The straight-front form s² falls short of F by F − s². This deficit vanishes at x = 1 and increases without bound, because its derivative 2(x ln x − x + 1) is positive and increasing for x > 1. The form (5) falls short of F by 1/2. The two errors are therefore equal at a single point, the root of

F(x) − (x − 1)² = 1/2,

which is x = 2.24. There τ = 2.04, and both forms underestimate the time by 25 %. The straight-front form is the closer one below this crossover, and (5) is the closer one above it.

Differentiating (2) at fixed R gives the sensitivity to the reservoir radius:

S = ∂ ln t/∂ ln r₀ = −(x² − 1)/F(x).

For a large reservoir, with r₀ close to R, the series of part 3 gives S ≈ −(2r₀/L + 1/3). For a small reservoir S ≈ −1/(ln x − 1/2). The crossover |S| = 1 requires F − (x² − 1) = 0. This difference starts from zero at x = 1 and has the derivative 2x(ln x − 1), so it has one further root, x = 4.10. Beyond that root the time changes less than in inverse proportion to r₀.

As r₀ → 0 at fixed R, the time (5) diverges like ln(1/r₀). Equation (2) has no finite limit for a point reservoir, so even a small dot has to be assigned a radius.

6. Evaluate the law for the die.

The assumed parameters give P = 1040 Pa, D = 0.866 mm²/s and a time scale r₀²/D = 0.289 s. The crossover between the two forms lies at R = 1.12 mm and t = 0.588 s.

R (mm) | t from (2) (s) | L²/D (s) | t from (5) (s)
1 | 0.367 | 0.289 | 0.223
2 | 4.24 | 2.60 | 4.09
5 | 52.18 | 23.38 | 52.04
7.07 | 124.2 | 49.86 | 124.1

The last two rows are the adjacent corners and the far corner, and both lie beyond the two crossovers of part 5. The radial times there are 2.23 and 2.49 times those of a straight front with the same advance. At the far corner S = −0.462. From here on t₀ denotes the time given by (2), and numerical times refer to the far corner.

7. Restore the in-plane curvature.

Let α = π/2 − θ, and let φ be the tilt of the meniscus normal from the radial direction, running from −α at one wall to α at the other. The principal curvatures are −d(sin φ)/dz and (cos φ)/r. The liquid pressure, taken as uniform over the meniscus, is γ times their sum.

Average this relation over the gap. The first curvature gives −2 cos θ/h. In the second, to first order in h/R, put r = R and use the unperturbed circular arc sin φ = (2z/h − 1) cos θ. The result is

p(R) = −P + κγ/R,

κ = ∫₀¹ √(1 − v² cos²θ) dv = (α/sin α + cos α)/2.

The coefficient κ is π/4 at θ = 0 and tends to 1 as θ → π/2. The right side of (1) acquires the factor 1 − R_c/R, where R_c = κh/(2 cos θ). Define c = R_c/r₀. For c > 1 the net suction at r₀ is negative and the front cannot start. For c < 1, expansion of the geometric series gives

τ = ∫₁ˣ 2v ln v dv/(1 − c/v) = F + cG + c²(ln x)² + …,   (7)

where G = 2(x ln x − x + 1).

The leading relative correction cG/F equals R_c/r₀ at the start and approaches 2R_c/R as x → ∞. Since the factor 1/(1 − c/v) lies between 1 and 1/(1 − c), the whole relative correction is at most c/(1 − c) at any radius.

For the model κ = 0.855, R_c = 24.7 μm and c = 0.0493. The first-order term lengthens the time to the far corner by 0.56 %.

8. Examine the gap and the contact angle.

Because c is proportional to h, equation (7) is an expansion for small gaps:

t = 3μr₀²F/(hγ cos θ) + 3μκr₀G/(2γ cos²θ) + O(h).

The leading term grows as 1/h. The curvature adds a delay independent of h, here 0.693 s. On the side of large gaps the threshold c = 1 lies at h = 2r₀ cos θ/κ = 1.01 mm. This exceeds r₀, so at the assumed angle the premise h ≪ r₀ is lost before the threshold is reached.

The angle enters t₀ through 1/cos θ. For small angles this factor is 1 + θ²/2 + …, so there is no first-order change, and it doubles between θ = 0 and θ = π/3. For small α it is (1/α)(1 + α²/6 + …). The growth as 1/α holds while c ≪ 1. Since κ ≈ 1 − α²/6, the threshold c = 1 lies at α ≈ h/(2r₀), which for the model is θ = 87.1°. Between this angle and π/2 the liquid wets the walls but does not leave the reservoir.

9. Examine the reservoir pressure and the surface tension.

A reservoir pressure p₀ replaces P by P + p₀ in (1). With Π = p₀/P = p₀h/(2γ cos θ) > −1,

t = t₀/(1 + Π).

For |Π| ≪ 1 the flow is capillary, with t ≈ t₀(1 − Π) and a leading term proportional to 1/(γh). For Π ≫ 1, which includes the limit of small γ at fixed positive p₀,

t ≈ [6μr₀²F/(h²p₀)](1 − 1/Π).

The leading term is now independent of γ and proportional to 1/h². The crossover is p₀ = P, or h = 2γ cos θ/p₀ at fixed pressure. An assumed p₀ = 500 Pa gives Π = 0.481, a time of 83.9 s and a crossover gap of 104 μm.

10. Examine small and large viscosity.

At small viscosity the inertia of the liquid, of density ρ, has to be tested. Take the early stage L ≪ r₀, in which the flow is straight and obeys

ρ ∂u/∂t = −∂p/∂r + μ ∂²u/∂z².

Multiply by the normalised profile f = 6(z/h)(1 − z/h) and average over the gap. Two integrations by parts turn the viscous term into −12μū/h². To first order in inertia u = fū may be used on the left, and the mean of f² is 6/5. With ū = dL/dt and −∂p/∂r = P/L,

L dL/dt + t_i L d²L/dt² = D/2, where t_i = ρh²/(10μ).

Inserting L = √(Dt) in the inertial term gives, for t ≫ t_i,

L dL/dt ≈ (D/2)[1 + t_i/(2t)].

The premise L ≫ h already requires t ≫ t_h = h²/D. The ratio of the two times is t_i/t_h = ρhγ cos θ/(30μ²), so inertia sets the stricter condition below the viscosity μ_i = √(ρhγ cos θ/30). An assumed ρ = 1700 kg/m³ gives t_i = 8.5 × 10⁻⁷ s, t_h = 0.0029 s and μ_i = 0.0086 Pa s. The model has μ > μ_i, so the condition t ≫ t_h also ensures t ≫ t_i.

At large viscosity the flow has to be compared with curing. Assume that the viscosity rises uniformly as μ exp(t/t_g). Equation (1) then holds with D exp(−t/t_g) in place of D, and its integral gives t₀ = t_g[1 − exp(−t/t_g)]. Hence, for t₀ < t_g,

t = −t_g ln(1 − t₀/t_g) = t₀[1 + t₀/(2t_g) + …].

The time diverges as t₀ → t_g, and the front tends to the radius given by (6) with τ = Dt_g/r₀². Since t₀ is proportional to μ, the far corner is reached if the initial viscosity is below μ_g = μt_g/t₀.

An assumed t_g = 600 s lengthens the time from 124 s to 139 s, against 137 s from the first correction. The limiting radius is 13.6 mm, which lies beyond the far corner, and μ_g = 2.41 Pa s. With the other parameters fixed, the proportionality of the covering time to μ holds in the window μ_i ≪ μ ≪ μ_g, whose ends differ by a factor of 280.